# Carbon-13 Echo Modulation and Larmor Revivals of a Nitrogen-Vacancy Centre: a program that tests the result

```python
"""Hahn echo of an NV centre coupled to noninteracting carbon-13 spins.

Result under test, for the sequence pi/2 - tau - pi - tau - pi/2:
  P0 = (1 + L)/2,  L = product over nuclei of
  L_k = 1 - 2 (A_perp/nu1)^2 sin^2(pi nuL tau) sin^2(pi nu1 tau),
  nu1^2 = (nuL - m A_par)^2 + A_perp^2,
so L = 1 whenever tau is a whole number of bare Larmor periods 1/nuL.
  tau     one free-evolution interval (total free time is 2 tau)
  nuL     bare carbon-13 Larmor frequency
  A_par, A_perp  hyperfine field components along and across the NV axis
  m       electron level (+1 or -1) paired with level 0 in the qubit
Internal units: MHz (energy/h), microseconds, nm, tesla.
"""
import numpy as np
from scipy import constants as sc

# ---------- constants and example parameters ----------
MU_B = sc.physical_constants["Bohr magneton"][0]
MU_N = sc.physical_constants["nuclear magneton"][0]
G_E = abs(sc.physical_constants["electron g factor"][0])
G_C13 = 1.4048                      # nuclear g factor of carbon-13 (input)
GAMMA_E = G_E * MU_B / sc.h / 1e6   # MHz/T
GAMMA_N = G_C13 * MU_N / sc.h / 1e6
DIPOLE = sc.mu_0 / (4 * np.pi) / sc.h * 1e27 / 1e6
K_EN = DIPOLE * G_E * MU_B * G_C13 * MU_N   # MHz nm^3
K_NN = DIPOLE * (G_C13 * MU_N) ** 2
K_EE = DIPOLE * (G_E * MU_B) ** 2
ZFS = 2870.0          # zero-field splitting, rough
FIELD = 0.010         # T
TEMPERATURE = 300.0   # K
LATTICE = 0.357       # nm, rough
ABUNDANCE = 0.011
R_MIN, R_MAX = 0.5, 4.0
M_QUBIT = -1
NU_L = GAMMA_N * FIELD
PERIOD = 1 / NU_L

# ---------- spin operators and propagation ----------
SIGMA = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
I_OP = SIGMA / 2
S_OP = np.array([
    np.array([[0, 1, 0], [1, 0, 1], [0, 1, 0]]) / np.sqrt(2),
    np.array([[0, -1j, 0], [1j, 0, -1j], [0, 1j, 0]]) / np.sqrt(2),
    np.diag([1, 0, -1])], dtype=complex)


def propagator(ham, time):
    energy, vec = np.linalg.eigh(ham)
    phase = np.exp(-2j * np.pi * energy * time)
    return (vec * phase[..., None, :]) @ vec.conj().swapaxes(-1, -2)


def echo_overlap(ham_a, ham_b, tau):
    """Normalised trace overlap of the two echo paths."""
    ua, ub = propagator(ham_a, tau), propagator(ham_b, tau)
    path_a, path_b = ub @ ua, ua @ ub
    total = np.einsum("...ij,...ij->...", path_a.conj(), path_b)
    return total / ham_a.shape[-1]


def spin_half(vector):
    return np.einsum("...i,ijk->...jk", vector, I_OP)


def modulation(tau, a_par, a_perp, m=M_QUBIT):
    """Derived closed formula for each nucleus."""
    nu1 = np.hypot(NU_L - m * a_par, a_perp)
    return 1 - 2 * (a_perp / nu1 * np.sin(np.pi * NU_L * tau)
                    * np.sin(np.pi * nu1 * tau)) ** 2


# ---------- carbon-13 bath on the diamond lattice, z along [111] ----------
n_cell = int(np.ceil(R_MAX / LATTICE)) + 2
cells = np.arange(-n_cell, n_cell + 1)
corners = np.stack(np.meshgrid(cells, cells, cells, indexing="ij"), -1)
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
basis = np.vstack([fcc, fcc + 0.25])
sites = (corners.reshape(-1, 1, 3) + basis).reshape(-1, 3) * LATTICE
axes = np.array([np.array([1, -1, 0]) / np.sqrt(2),
                 np.array([1, 1, -2]) / np.sqrt(6),
                 np.array([1, 1, 1]) / np.sqrt(3)])
sites = sites @ axes.T
dist = np.linalg.norm(sites, axis=1)
n_inner = int(np.sum((dist > 1e-6) & (dist < R_MIN))) - 1  # one is nitrogen
sites = sites[(dist >= R_MIN) & (dist <= R_MAX)]
rng = np.random.default_rng(7)
nuclei = sites[rng.random(len(sites)) < ABUNDANCE]
radius = np.linalg.norm(nuclei, axis=1)
unit = nuclei / radius[:, None]
hyperfine = K_EN * (3 * unit[:, :, None] * unit[:, None, :]
                    - np.eye(3)) / radius[:, None, None] ** 3
A_PAR = hyperfine[:, 2, 2]
A_PERP = np.hypot(hyperfine[:, 2, 0], hyperfine[:, 2, 1])
order = np.argsort(-A_PERP)
strong = order[0]
bare = np.zeros((len(nuclei), 3))
bare[:, 2] = -NU_L
ham_0 = spin_half(bare)
ham_m = {m: spin_half(bare + m * hyperfine[:, 2, :]) for m in (1, -1)}
ham_1 = ham_m[M_QUBIT]

# ---------- test: three-level electron, two nuclei, explicit pulses ----------
pair = order[:2]
one2 = np.eye(2)


def on_nucleus(op, which):
    return np.kron(op, one2) if which == 0 else np.kron(one2, op)


def pulse(angle):
    rot = np.eye(3, dtype=complex)
    c, s = np.cos(angle / 2), -1j * np.sin(angle / 2)
    rot[1:, 1:] = [[c, s], [s, c]]
    return np.kron(rot, np.eye(4))


full = np.kron(ZFS * S_OP[2] @ S_OP[2] + GAMMA_E * FIELD * S_OP[2],
               np.eye(4))
for slot, k in enumerate(pair):
    full = full - NU_L * np.kron(np.eye(3), on_nucleus(I_OP[2], slot))
    full = full + np.kron(S_OP[2], on_nucleus(
        spin_half(hyperfine[k, 2, :]), slot))


def population_zero(tau, rho_nuclei):
    free = propagator(full, tau)
    seq = pulse(np.pi / 2) @ free @ pulse(np.pi) @ free @ pulse(np.pi / 2)
    rho = seq @ np.kron(np.diag([0, 1, 0]), rho_nuclei) @ seq.conj().T
    return np.trace(rho[4:8, 4:8]).real


sim_error = 0.0
for frac in (0.23, 0.5, 0.81, 1.37, 2.6):
    tau = frac * PERIOD
    law = (1 + np.prod(modulation(tau, A_PAR[pair], A_PERP[pair]))) / 2
    sim_error = max(sim_error,
                    abs(population_zero(tau, np.eye(4) / 4) - law))
assert sim_error < 1e-7

psi = rng.normal(size=4) + 1j * rng.normal(size=4)
psi /= np.linalg.norm(psi)
rho_random = np.outer(psi, psi.conj())
any_state_error = max(abs(population_zero(n * PERIOD, rho_random) - 1)
                      for n in (1, 2, 3))
assert any_state_error < 1e-7

# ---------- test: whole bath, both qubit choices, matrix propagators ----------
bath_error = 0.0
for m in (1, -1):
    for tau in np.linspace(0, 3 * PERIOD, 61):
        direct = echo_overlap(ham_0, ham_m[m], tau)
        law = modulation(tau, A_PAR, A_PERP, m)
        bath_error = max(bath_error, np.max(np.abs(direct - law)))
assert bath_error < 1e-10


def bath_signal(tau):
    return np.prod(echo_overlap(ham_0, ham_1, tau)).real


assert all(abs(bath_signal(n * PERIOD) - 1) < 1e-9 for n in range(1, 11))
double_quantum = np.prod(echo_overlap(ham_m[1], ham_m[-1], PERIOD)).real
assert abs(double_quantum - 1) > 0.01
between = [bath_signal((n + f) * PERIOD) for n in range(10)
           for f in np.linspace(0.3, 0.7, 41)]
assert max(between) < 0.95

# ---------- test: polarisation of one nucleus leaves the real part ----------
tau = 0.63 * PERIOD
u0, u1 = propagator(ham_0[strong], tau), propagator(ham_1[strong], tau)
loop = (u1 @ u0).conj().T @ (u0 @ u1)
bloch = rng.normal(size=3)
bloch *= 0.8 / np.linalg.norm(bloch)
polarised = np.trace((one2 / 2 + spin_half(bloch)) @ loop)
assert abs(polarised.real
           - modulation(tau, A_PAR[strong], A_PERP[strong])) < 1e-10
assert abs(polarised.imag) > 1e-6

# ---------- test: curvature of the revival ----------
NU_1 = np.hypot(NU_L - M_QUBIT * A_PAR, A_PERP)


def curvature(n):
    return 2 * np.pi ** 2 * np.sum(
        (A_PERP * NU_L / NU_1 * np.sin(np.pi * NU_1 * n * PERIOD)) ** 2)


step = 0.003
for n in (1, 2):
    mean = (bath_signal(n * PERIOD + step)
            + bath_signal(n * PERIOD - step)) / 2
    assert abs((1 - mean) / step ** 2 / curvature(n) - 1) < 1e-3
width = 1 / np.sqrt(curvature(1))


# ---------- neglected: electron mixing by hyperfine and tilted field ----------
def dressed(coupling, field_vec, level):
    """Exact nuclear Hamiltonian inside electron level 0 or -1."""
    electron = (ZFS * S_OP[2] @ S_OP[2]
                + GAMMA_E * np.einsum("i,ijk->jk", field_vec, S_OP))
    ham = np.kron(electron, one2) + np.kron(
        np.eye(3), spin_half(-GAMMA_N * field_vec))
    ham = ham + np.einsum("ab,aij,bkl->ikjl", coupling, S_OP,
                          I_OP).reshape(6, 6)
    energy, vec = np.linalg.eigh(ham)
    rows, cols = ((slice(2, 4), slice(0, 2)) if level == 0
                  else (slice(4, 6), slice(2, 4)))
    left, _, right = np.linalg.svd(vec[rows, cols])
    frame = left @ right
    e = energy[cols] - energy[cols].mean()
    return (frame * e) @ frame.conj().T


def field_at(tilt_deg):
    t = np.radians(tilt_deg)
    return FIELD * np.array([np.sin(t), 0, np.cos(t)])


mixed_signal = {}
for tilt in (0.0, 1.0):
    b = field_at(tilt)
    low = np.array([dressed(a, b, 0) for a in hyperfine])
    high = np.array([dressed(a, b, -1) for a in hyperfine])
    for n in (1, 10):
        mixed_signal[tilt, n] = np.prod(
            echo_overlap(low, high, n * PERIOD)).real
assert abs(1 - mixed_signal[0.0, 1]) < 1e-3


def precession_vector(ham):
    return np.einsum("ij,aji->a", ham, SIGMA).real


b = field_at(1.0)
shift = (precession_vector(dressed(hyperfine[strong], b, 0))
         + GAMMA_N * b)
bx, bz = GAMMA_E * b[0], GAMMA_E * b[2]
shift_law = -2 * bx * ZFS / (ZFS ** 2 - bz ** 2) * hyperfine[strong, 0]
assert (np.linalg.norm(shift - shift_law)
        < 0.03 * np.linalg.norm(shift_law))

A_SHELL = 130.0   # rough first-shell coupling, taken isotropic
shell = precession_vector(dressed(A_SHELL * np.eye(3), field_at(0), 0))[2]
bz = GAMMA_E * FIELD
shell_added = A_SHELL ** 2 * bz / ((ZFS - A_SHELL / 2) ** 2 - bz ** 2)
assert abs(shell + NU_L - shell_added) < 0.02 * shell_added

# ---------- neglected: carbon-carbon coupling, all pairs within 1 nm ----------
first, second = np.triu_indices(len(nuclei), 1)
sep = nuclei[first] - nuclei[second]
gap = np.linalg.norm(sep, axis=1)
near = gap < 1.0
first, second, sep, gap = first[near], second[near], sep[near], gap[near]
u = sep / gap[:, None]
tensor = K_NN * (np.eye(3) - 3 * u[:, :, None] * u[:, None, :]) \
    / gap[:, None, None] ** 3
dipolar = np.einsum("nab,aij,bkl->nikjl", tensor, I_OP,
                    I_OP).reshape(-1, 4, 4)


def pair_ham(single):
    a = np.einsum("nij,kl->nikjl", single[first], one2)
    c = np.einsum("ij,nkl->nikjl", one2, single[second])
    return (a + c).reshape(-1, 4, 4) + dipolar


pair_0, pair_1 = pair_ham(ham_0), pair_ham(ham_1)
pair_signal = {n: np.prod(echo_overlap(pair_0, pair_1, n * PERIOD)).real
               for n in (1, 10)}
assert pair_signal[1] > 0.9

# ---------- neglected: finite pulses and nitrogen-14 detuning ----------
RABI = 10.0        # MHz, so a pi pulse lasts 1/(2 RABI)
N14_SHIFT = 2.2    # MHz, rough


def finite_pulse_population(detuning):
    free_ham = (np.kron(np.diag([1, 0]), ham_0[strong])
                + np.kron(np.diag([0, 1]),
                          ham_1[strong] + detuning * one2))
    driven = free_ham + np.kron(RABI / 2 * SIGMA[0], one2)
    half = propagator(driven, 1 / (4 * RABI))
    free = propagator(free_ham, PERIOD)
    seq = half @ free @ half @ half @ free @ half
    return np.sum(np.abs(seq[:2, :2]) ** 2) / 2


pulse_on = finite_pulse_population(0.0)
pulse_off = finite_pulse_population(N14_SHIFT)
assert pulse_on > 0.97

# ---------- other neglected effects ----------
polarisation = np.tanh(sc.h * NU_L * 1e6 / (2 * sc.k * TEMPERATURE))
T1_ROUGH = 5000.0        # microseconds, rough room-temperature size
DONORS = 1e16            # cm^-3, leftover implanted nitrogen (chosen)
donor_coupling = K_EE * DONORS * 1e-21
donor_phase = 2 * np.pi * donor_coupling * 2 * PERIOD
mediated = (np.linalg.norm(hyperfine[order[0]], 2)
            * np.linalg.norm(hyperfine[order[1]], 2) / ZFS)
inside = radius < 3.0
half_3nm = np.prod(modulation(PERIOD / 2, A_PAR[inside], A_PERP[inside]))
half_4nm = bath_signal(PERIOD / 2)


# ---------- output ----------
def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("field", FIELD * 1e3, "mT", ".1f")
show("temperature", TEMPERATURE, "K", ".0f")
show("zero-field splitting D (rough)", ZFS, "MHz", ".0f")
show("carbon-13 gyromagnetic ratio", GAMMA_N, "MHz/T")
show("bare Larmor frequency", NU_L * 1e3, "kHz", ".3f")
show("Larmor period = first revival tau", PERIOD, "us")
show("total free time at first revival", 2 * PERIOD, "us")
show("dipolar constant electron-C13", K_EN * 1e3, "kHz nm^3", ".3f")
show("lattice constant (rough)", LATTICE, "nm", ".3f")
show("C13 abundance", ABUNDANCE * 100, "%", ".1f")
show("bath inner radius", R_MIN, "nm", ".1f")
show("bath outer radius", R_MAX, "nm", ".1f")
show("chance of no C13 inside inner radius",
     (1 - ABUNDANCE) ** n_inner, "", ".3f")
show("C13 spins in bath", len(nuclei), "", "d")
show("qubit partner level m", M_QUBIT, "", "d")
show("strongest nucleus (largest A_perp): distance", radius[strong], "nm", ".3f")
show("strongest: A_par", A_PAR[strong] * 1e3, "kHz", ".2f")
show("strongest: A_perp", A_PERP[strong] * 1e3, "kHz", ".2f")
show("strongest: nu1", NU_1[strong] * 1e3, "kHz", ".2f")
show("strongest: (A_perp/nu1)^2", (A_PERP[strong] / NU_1[strong]) ** 2)
show("strongest: sin^2(pi nu1 tau), tau = T/2",
     np.sin(np.pi * NU_1[strong] * PERIOD / 2) ** 2)
show("strongest: L_k at tau = T/2",
     modulation(PERIOD / 2, A_PAR[strong], A_PERP[strong]))
for frac in (0.1, 0.25, 0.5, 0.75, 0.9, 1.0, 1.5, 2.0, 10.0):
    value = bath_signal(frac * PERIOD)
    print(f"bath, tau/T = {frac:.2f}: tau = {frac * PERIOD:.3f} us, "
          f"L = {value:.4f}, P0 = {(1 + value) / 2:.4f}")
show("largest L for tau/T within 0.3-0.7 of 10 periods", max(between))
show("first revival curvature kappa_1", curvature(1), "us^-2")
show("revival width 1/sqrt(kappa_1)", width, "us", ".3f")
show("L at T + that width", bath_signal(PERIOD + width))
show("L at tau = T for qubit {+1,-1}", double_quantum)
show("max error, pulse simulation against formula", sim_error, "", ".1e")
show("max error, bath propagators against formula", bath_error, "", ".1e")
show("L loss, nonsecular, each nucleus alone, no tilt, n=1", 1 - mixed_signal[0., 1], "", ".1e")
show("L loss, nonsecular, each nucleus alone, no tilt, n=10",
     1 - mixed_signal[0., 10], "", ".1e")
show("L with 1 degree tilt, n=1", mixed_signal[1., 1], "", ".5f")
show("L with 1 degree tilt, n=10", mixed_signal[1., 10], "", ".5f")
show("strongest: length of vector added to m_s=0 precession at 1 degree",
     np.linalg.norm(shift) * 1e3, "kHz")
show("first-shell coupling (rough, isotropic)", A_SHELL, "MHz", ".0f")
show("its precession frequency in m_s=0", abs(shell) * 1e3, "kHz", ".1f")
show("L with C13-C13 pairs, n=1", pair_signal[1], "", ".5f")
show("L with C13-C13 pairs, n=10", pair_signal[10], "", ".5f")
show("electron-mediated C13-C13 scale, two largest A_perp", mediated * 1e6, "Hz", ".2f")
show("pi pulse length", 1e3 / (2 * RABI), "ns", ".0f")
show("P0 at n=1, finite pulses, strongest nucleus", pulse_on)
show(f"same with N14 detuning {N14_SHIFT} MHz (rough)", pulse_off)
show("thermal C13 polarisation", polarisation, "", ".2e")
show(f"2T/T1 for T1 = {T1_ROUGH / 1e3:.0f} ms (rough)",
     2 * PERIOD / T1_ROUGH, "", ".5f")
show(f"donor coupling at {DONORS:.0e} cm^-3",
     donor_coupling * 1e3, "kHz", ".3f")
show("unrefocused donor phase scale over 2T", donor_phase, "rad")
print(f"L at T/2, bath cut at 3 nm and 4 nm: "
      f"{half_3nm:.5f}, {half_4nm:.5f}")
print("done: every assertion held")
```

Output:

```
field: 10.0 mT
temperature: 300 K
zero-field splitting D (rough): 2870 MHz
carbon-13 gyromagnetic ratio: 10.7082 MHz/T
bare Larmor frequency: 107.082 kHz
Larmor period = first revival tau: 9.3386 us
total free time at first revival: 18.6772 us
dipolar constant electron-C13: 19.885 kHz nm^3
lattice constant (rough): 0.357 nm
C13 abundance: 1.1 %
bath inner radius: 0.5 nm
bath outer radius: 4.0 nm
chance of no C13 inside inner radius: 0.391
C13 spins in bath: 497
qubit partner level m: -1
strongest nucleus (largest A_perp): distance: 0.668 nm
strongest: A_par: 104.88 kHz
strongest: A_perp: 70.07 kHz
strongest: nu1: 223.25 kHz
strongest: (A_perp/nu1)^2: 0.0985
strongest: sin^2(pi nu1 tau), tau = T/2: 0.0176
strongest: L_k at tau = T/2: 0.9965
bath, tau/T = 0.10: tau = 0.934 us, L = 0.9589, P0 = 0.9795
bath, tau/T = 0.25: tau = 2.335 us, L = 0.3520, P0 = 0.6760
bath, tau/T = 0.50: tau = 4.669 us, L = 0.0085, P0 = 0.5042
bath, tau/T = 0.75: tau = 7.004 us, L = 0.1564, P0 = 0.5782
bath, tau/T = 0.90: tau = 8.405 us, L = 0.7562, P0 = 0.8781
bath, tau/T = 1.00: tau = 9.339 us, L = 1.0000, P0 = 1.0000
bath, tau/T = 1.50: tau = 14.008 us, L = -0.0419, P0 = 0.4791
bath, tau/T = 2.00: tau = 18.677 us, L = 1.0000, P0 = 1.0000
bath, tau/T = 10.00: tau = 93.386 us, L = 1.0000, P0 = 1.0000
largest L for tau/T within 0.3-0.7 of 10 periods: 0.3888
first revival curvature kappa_1: 0.3246 us^-2
revival width 1/sqrt(kappa_1): 1.755 us
L at T + that width: 0.3540
L at tau = T for qubit {+1,-1}: 0.0333
max error, pulse simulation against formula: 6.1e-13
max error, bath propagators against formula: 1.6e-15
L loss, nonsecular, each nucleus alone, no tilt, n=1: 1.8e-09
L loss, nonsecular, each nucleus alone, no tilt, n=10: 1.3e-07
L with 1 degree tilt, n=1: 0.99997
L with 1 degree tilt, n=10: 0.99824
strongest: length of vector added to m_s=0 precession at 1 degree: 0.2417 kHz
first-shell coupling (rough, isotropic): 130 MHz
its precession frequency in m_s=0: 499.2 kHz
L with C13-C13 pairs, n=1: 0.99986
L with C13-C13 pairs, n=10: 0.97867
electron-mediated C13-C13 scale, two largest A_perp: 4.26 Hz
pi pulse length: 50 ns
P0 at n=1, finite pulses, strongest nucleus: 1.0000
same with N14 detuning 2.2 MHz (rough): 0.9826
thermal C13 polarisation: 8.57e-09
2T/T1 for T1 = 5 ms (rough): 0.00374
donor coupling at 1e+16 cm^-3: 0.520 kHz
unrefocused donor phase scale over 2T: 0.0611 rad
L at T/2, bath cut at 3 nm and 4 nm: 0.00858, 0.00847
done: every assertion held
```
